# Field-Dependent Permittivity: Why the Cube-Root Formula Needs Two Different Constants: verification in Python

```python
"""
Result under test: for E = a P + b P^3 (a, b > 0) the differential inverse
permittivity dE/dP, approximated by a (1 + k x)^(1/3) with x = b E^2 / a^3,
needs k = 9 as E -> 0 and k = 27 as E -> infinity.
E: field (V/m), P: polarization (C/m^2), a: m/F, b: V m^5/C^3,
c: optional coefficient of a P^5 term (V m^9/C^5), u = b P^2 / a.
Reference values come from solving for P(E) and differentiating numerically.
"""
import math
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

mp.mp.dps = 50
EPS0 = mp.mpf(const.epsilon_0)
MV_CM = mp.mpf(10) ** 8          # V/m in one MV/cm


def polarization(E, a, b, c=0):
    """Newton solution of a P + b P^3 + c P^5 = E, started from above."""
    E = mp.mpf(E)
    starts = [E / a, mp.cbrt(E / b)]
    if c:
        starts.append(mp.root(E / c, 5))
    P = min(starts)
    for _ in range(200):
        step = (a*P + b*P**3 + c*P**5 - E) / (a + 3*b*P**2 + 5*c*P**4)
        P -= step
        if abs(step) < mp.mpf(10) ** (-44) * P:
            return P
    raise RuntimeError("Newton iteration did not converge")


def inverse_slope(E, a, b, c=0):
    """dE/dP from a central difference of the solved P(E)."""
    E = mp.mpf(E)
    h = E * mp.mpf(10) ** (-12)
    return 2*h / (polarization(E + h, a, b, c) - polarization(E - h, a, b, c))


def field_from_x(x, a, b):
    return mp.sqrt(mp.mpf(x) * a**3 / b)


def needed_k(value, E, a, b, prefactor=None):
    """k that makes prefactor*(1 + k x)^(1/3) equal to value at field E."""
    prefactor = a if prefactor is None else prefactor
    return ((value / prefactor)**3 - 1) * a**3 / (b * mp.mpf(E)**2)


def cube_root_formula(k, E, a, b):
    return a * mp.cbrt(1 + k * b * mp.mpf(E)**2 / a**3)


# Model film: round values, rough regime of barium strontium titanate films
eps_zero = 300
a = 1 / (EPS0 * (eps_zero - 1))
b = mp.mpf(8) * 10**9
thickness = 20e-9
bias = 1.0
E_work = mp.mpf(bias / thickness)

# Both limits, for the film and for an unrelated pair of coefficients
for aa, bb in [(a, b), (mp.mpf(2), mp.mpf(7))]:
    E_low, E_high = field_from_x(1e-8, aa, bb), field_from_x(1e24, aa, bb)
    y_low, y_high = inverse_slope(E_low, aa, bb), inverse_slope(E_high, aa, bb)
    k_low = needed_k(y_low, E_low, aa, bb)
    k_high = needed_k(y_high, E_high, aa, bb)
    assert abs(k_low - 9) < 1e-6
    assert abs(k_high - 27) < 1e-5
    # Leading remaining errors of the two choices
    low_error = (cube_root_formula(9, E_low, aa, bb) - y_low) / aa
    x_low = bb * E_low**2 / aa**3
    low_coefficient = low_error / x_low**2
    high_offset = (cube_root_formula(27, E_high, aa, bb) - y_high) / aa
    assert abs(low_coefficient + 3) < 1e-5
    assert abs(high_offset - 1) < 1e-5
    # Chord ratio E/P needs other constants
    chord_low = needed_k(E_low / polarization(E_low, aa, bb), E_low, aa, bb)
    chord_high = needed_k(E_high / polarization(E_high, aa, bb), E_high, aa, bb)
    assert abs(chord_low - 3) < 1e-6
    assert abs(chord_high - 1) < 1e-6

# Closed form, monotonic rise and one-sided errors over twelve decades of x
previous = mp.mpf(0)
for i in range(49):
    E = field_from_x(mp.mpf(10) ** (-6 + mp.mpf(i) / 4), a, b)
    y = inverse_slope(E, a, b)
    k_numeric = needed_k(y, E, a, b)
    u = b * polarization(E, a, b)**2 / a
    assert abs(k_numeric - 9*(1 + 3*u + 3*u**2) / (1 + u)**2) < 1e-10
    assert k_numeric > previous
    assert cube_root_formula(9, E, a, b) < y < cube_root_formula(27, E, a, b)
    previous = k_numeric

# Half-way value k = 18
def k_minus_18(log_x):
    E = field_from_x(mp.mpf(10)**log_x, a, b)
    return float(needed_k(inverse_slope(E, a, b), E, a, b) - 18)

x_half = 10 ** brentq(k_minus_18, -2, 4, xtol=1e-12)
golden = (1 + math.sqrt(5)) / 2
assert abs(x_half / golden**5 - 1) < 1e-8
E_half = field_from_x(x_half, a, b)

# Worst overestimate with k = 27 and limiting underestimate with k = 9
def minus_ratio_27(log_x):
    E = field_from_x(mp.mpf(10)**log_x, a, b)
    return -float(cube_root_formula(27, E, a, b) / inverse_slope(E, a, b))

worst = minimize_scalar(minus_ratio_27, bounds=(-3, 3), method="bounded",
                        options={"xatol": 1e-9})
worst_ratio, x_worst = -worst.fun, 10**worst.x
assert abs(worst_ratio - (1 + 2/math.sqrt(3))**(1/3)) < 1e-9
# A flat maximum fixes its position only to about the root of rounding error
assert abs(x_worst / ((5 + 3*math.sqrt(3))/27) - 1) < 1e-5
E_far = field_from_x(1e24, a, b)
ratio_9_far = cube_root_formula(9, E_far, a, b) / inverse_slope(E_far, a, b)
assert abs(ratio_9_far - 3**(-1/3)) < 1e-6

# Full permittivity dD/dE with D = eps0 E + P
def inverse_full(E):
    E = mp.mpf(E)
    h = E * mp.mpf(10) ** (-12)
    D_plus = EPS0*(E + h) + polarization(E + h, a, b)
    D_minus = EPS0*(E - h) + polarization(E - h, a, b)
    return 2*h / (D_plus - D_minus)

E_low = field_from_x(1e-8, a, b)
k_full_low = needed_k(inverse_full(E_low), E_low, a, b,
                      prefactor=1/(EPS0*eps_zero))
assert abs(k_full_low - 9/(1 + EPS0*a)) < 1e-6
saturation = EPS0 * inverse_full(E_far)
assert abs(saturation - 1) < 1e-5

# A P^5 term removes the constant high-field k
c = mp.mpf(10)**10
k_c1 = needed_k(inverse_slope(mp.mpf(10)**20, a, b, c), mp.mpf(10)**20, a, b)
k_c2 = needed_k(inverse_slope(mp.mpf(10)**25, a, b, c), mp.mpf(10)**25, a, b)
growth = mp.log10(k_c2 / k_c1) / 5
assert k_c1 > 27 and abs(growth - mp.mpf(2)/5) < 1e-3

print(f"Zero-field relative permittivity: {eps_zero}")
print(f"a = {float(a):.4e} m/F")
print(f"b = {float(b):.1e} V m^5/C^3")
print(f"Thickness {thickness*1e9:.0f} nm, bias {bias:.1f} V")
print(f"Working field: {float(E_work/MV_CM):.2f} MV/cm")
print(f"k at x=1e-8: {float(k_low):.6f}; at x=1e24: {float(k_high):.6f}")
print(f"Chord k: low {float(chord_low):.4f}, high {float(chord_high):.4f}")
print(f"k=9 low-field error / (a x^2): {float(low_coefficient):.4f}")
print(f"k=27 high-field excess / a: {float(high_offset):.4f}")
print(f"k=18 at x = {x_half:.4f}, E = {float(E_half/MV_CM):.3f} MV/cm")
print(f"k=27 worst ratio {worst_ratio:.4f} at x = {x_worst:.4f}")
E_worst = field_from_x(x_worst, a, b)
print(f"  which is E = {float(E_worst/MV_CM):.3f} MV/cm")
print(f"k=9 ratio at x=1e24: {float(ratio_9_far):.4f}")
print(f"Full-permittivity low-field k: {float(k_full_low):.4f}")
print(f"eps0 dE/dD at x=1e24: {float(saturation):.6f}")
print(f"With P^5: needed k grows as E^{float(growth):.4f}")

breakdown = 1.5                  # MV/cm, rough
print("Fields in MV/cm, P in uC/cm2, errors in dE/dP:")
for field in (0.05, 0.2, 0.5, 1.0, breakdown, 100.0):
    E = mp.mpf(field) * MV_CM
    P = polarization(E, a, b)
    y = inverse_slope(E, a, b)
    x = b * E**2 / a**3
    err9 = 100 * (cube_root_formula(9, E, a, b) / y - 1)
    err27 = 100 * (cube_root_formula(27, E, a, b) / y - 1)
    eps_r = 1 / (EPS0 * inverse_full(E))
    print(f"E={field:g}: x={float(x):.4g}, P={float(100*P):.3f}, "
          f"y/a={float(y/a):.4f}")
    print(f"  eps_r={float(eps_r):.1f}, k={float(needed_k(y, E, a, b)):.3f}, "
          f"err9={float(err9):.2f}%, err27={float(err27):.2f}%")

# Neglected effects at the working point; inputs are rough typical values
y_work = inverse_slope(E_work, a, b)
P_work = polarization(E_work, a, b)
D_work = P_work + EPS0 * E_work
print(f"Rough breakdown field: {breakdown:.1f} MV/cm")
print(f"Vacuum term eps0 dE/dP: {float(100*EPS0*y_work):.2f} %")

y_c = inverse_slope(E_work, a, b, c)
print(f"P^5 term, c = {float(c):.0e} V m^9/C^5:")
print(f"  change of dE/dP: {float(100*(y_c/y_work - 1)):.2f} %")

T_room, T_hot, curie = 300.0, 358.0, 1.0e5
a_hot = a + (T_hot - T_room) / (EPS0 * curie)
y_hot = inverse_slope(E_work, a_hot, b)
print(f"Heating {T_room:.0f} to {T_hot:.0f} K, Curie constant {curie:.0e} K:")
print(f"  a {float(100*(a_hot/a - 1)):+.1f} %, "
      f"dE/dP {float(100*(y_hot/y_work - 1)):+.1f} %")

C_interface = 0.2                # F/m^2, both interfaces together
af, bf, e0 = float(a), float(b), float(EPS0)

def voltage_balance(P):
    E = af*P + bf*P**3
    return E*thickness + (P + e0*E)/C_interface - bias

P_series = brentq(voltage_balance, 0, 1, xtol=1e-14)
E_series = af*P_series + bf*P_series**3
C_ideal = 1 / (thickness * float(inverse_full(E_work)))
C_series = 1 / (thickness*float(inverse_full(E_series)) + 1/C_interface)
k_series = needed_k(inverse_slope(E_series, a, b), E_series, a, b)
print(f"Interface capacitance: {100*C_interface:.0f} uF/cm2")
print(f"  film field {E_series/1e8:.3f} MV/cm, needed k {float(k_series):.3f}")
print(f"  capacitance {100*C_ideal:.2f} -> {100*C_series:.2f} uF/cm2")
print(f"  change {100*(C_series/C_ideal - 1):.1f} %")

barrier_eV, eps_optical, refresh = 1.0, 5.0, 0.064
q, kB, m_e = const.e, const.k, const.m_e
richardson = 4*math.pi*m_e*q*kB**2 / const.h**3
lowering = math.sqrt(q*float(E_work) / (4*math.pi*e0*eps_optical))
leak = richardson*T_hot**2*math.exp(-(barrier_eV - lowering)*q/(kB*T_hot))
loss = leak*refresh/float(D_work)
wkb = (4*math.sqrt(2*m_e)*(barrier_eV*q)**1.5
       / (3*const.hbar*q*float(E_work)))
print(f"Barrier {barrier_eV:.1f} eV, optical permittivity {eps_optical:.0f}")
print(f"  Schottky lowering {lowering:.3f} eV")
print(f"  leakage at {T_hot:.0f} K: {leak*1e-4:.2e} A/cm2")
print(f"  charge lost in {refresh*1e3:.0f} ms: {100*loss:.2f} %")
print(f"  tunnelling exponent (free mass): {wkb:.0f}")
print("success")
```

It prints:

```
Zero-field relative permittivity: 300
a = 3.7773e+08 m/F
b = 8.0e+09 V m^5/C^3
Thickness 20 nm, bias 1.0 V
Working field: 0.50 MV/cm
k at x=1e-8: 9.000000; at x=1e24: 27.000000
Chord k: low 3.0000, high 1.0000
k=9 low-field error / (a x^2): -3.0000
k=27 high-field excess / a: 1.0000
k=18 at x = 11.0902, E = 2.733 MV/cm
k=27 worst ratio 1.2916 at x = 0.3776
  which is E = 0.504 MV/cm
k=9 ratio at x=1e24: 0.6934
Full-permittivity low-field k: 8.9700
eps0 dE/dD at x=1e24: 0.999999
With P^5: needed k grows as E^0.4000
Fields in MV/cm, P in uC/cm2, errors in dE/dP:
E=0.05: x=0.003711, P=1.319, y/a=1.0111
  eps_r=296.7, k=9.033, err9=-0.00%, err27=2.11%
E=0.2: x=0.05938, P=5.026, y/a=1.1605
  eps_r=258.6, k=9.480, err9=-0.61%, err27=18.54%
E=0.5: x=0.3711, P=10.667, y/a=1.7229
  eps_r=174.5, k=11.087, err9=-5.33%, err27=29.16%
E=1: x=1.484, P=16.667, y/a=2.7651
  eps_r=109.1, k=13.569, err9=-12.10%, err27=24.78%
E=1.5: x=3.34, P=20.760, y/a=3.7385
  eps_r=81.0, k=15.344, err9=-15.92%, err27=20.39%
E=100: x=1.484e+04, P=106.261, y/a=72.7426
  eps_r=5.1, k=25.931, err9=-29.72%, err27=1.36%
Rough breakdown field: 1.5 MV/cm
Vacuum term eps0 dE/dP: 0.58 %
P^5 term, c = 1e+10 V m^9/C^5:
  change of dE/dP: 0.82 %
Heating 300 to 358 K, Curie constant 1e+05 K:
  a +17.3 %, dE/dP +2.5 %
Interface capacitance: 20 uF/cm2
  film field 0.314 MV/cm, needed k 10.041
  capacitance 7.73 -> 6.60 uF/cm2
  change -14.6 %
Barrier 1.0 eV, optical permittivity 5
  Schottky lowering 0.120 eV
  leakage at 358 K: 6.30e-06 A/cm2
  charge lost in 64 ms: 3.76 %
  tunnelling exponent (free mass): 137
success
```
